# Heat capacity from kinetic-energy fluctuations at constant energy: a program that tests the result

```python
"""Heat capacity from kinetic-energy fluctuations at constant energy.

Result under test (Lebowitz-Percus-Verlet), for f quadratic momenta:
    Var_E(K) = (f k^2 T^2 / 2) * (1 - f k / (2 C)),   <K> = f k T / 2,
with K the kinetic energy, C the total heat capacity at constant volume,
k the Boltzmann constant, and corrections of relative order 1/f.
A harmonic crystal must give C = f k at large f (f = 3N between walls).
Exact companion: k/C_E = 1 - (1 - 2/f) <K><1/K>, with C_E = dE/dT on the shell.
Heat capacities inside the program are in units of k.
"""
import itertools
import numpy as np
import sympy as sp
from scipy import constants as const
from scipy.integrate import quad

rng = np.random.default_rng(12345)


def fluctuation_capacity(mean_k, var_k, f):
    return (f / 2) / (1 - f * var_k / (2 * mean_k**2))


def exact_capacity(mean_k, mean_inverse_k, f):
    return 1 / (1 - (1 - 2 / f) * mean_k * mean_inverse_k)


# --- Nose-Hoover dynamics leaves the canonical density stationary ---
q1, q2, p1, p2, zeta = sp.symbols("q1 q2 p1 p2 zeta", real=True)
m, Q, kT_sym = sp.symbols("m Q kT", positive=True)
pot = sp.Function("U")(q1, q2)
density = sp.exp(-((p1**2 + p2**2) / (2*m) + pot + Q*zeta**2/2) / kT_sym)
flow = {q1: p1/m, q2: p2/m,
        p1: -sp.diff(pot, q1) - zeta*p1,
        p2: -sp.diff(pot, q2) - zeta*p2,
        zeta: ((p1**2 + p2**2)/m - 2*kT_sym) / Q}
divergence = sum(sp.diff(density * rate, var) for var, rate in flow.items())
assert sp.simplify(divergence / density) == 0

# --- Anharmonic oscillators: exact shell averages by Laplace inversion ---
# Reduced units: u(q) = q^2/2 + q^4/4, canonical reference kT = 1.
q = np.linspace(0, 4, 801)
u = q**2 / 2 + q**4 / 4
wq = np.ones_like(q)
wq[0] = wq[-1] = 0.5
y = np.linspace(0, 8, 4001)
wy = np.ones_like(y)
wy[0] = wy[-1] = 0.5
beta = 1 + 1j * y
z = np.exp(-np.outer(beta, u)) @ wq
log_z = np.log(z / z[0].real)
boltz = wq * np.exp(-u)
boltz /= boltz.sum()
mean_u = boltz @ u
c_site = 0.5 + boltz @ (u - mean_u)**2   # canonical energy variance, kT = 1


def shell_averages(energies, f):
    """Canonical weight of each shell, and <K>, <K^2>, <1/K> on it."""
    wave = np.exp(1j * np.outer(np.atleast_1d(energies), y))
    core = wy * np.exp(f * log_z)
    inv = {j: (wave @ (core * beta**(-(f/2 + j)))).real
           for j in (-1, 0, 1, 2)}
    a = f / 2
    return (inv[0], a * inv[1] / inv[0], a * (a + 1) * inv[2] / inv[0],
            inv[-1] / inv[0] / (a - 1))


print("Anharmonic oscillators (reduced units, kT = 1)")
print(f"canonical C per oscillator = {c_site:.5f} k")
errors = []
for f in (60, 240, 960):
    energy = f * (0.5 + mean_u)
    _, k1, k2, kinv = (v[0] for v in shell_averages(energy, f))
    estimate = fluctuation_capacity(k1, k2 - k1**2, f)
    errors.append(estimate / (f * c_site) - 1)
    h = 1e-3 * energy
    k_pair = shell_averages(np.array([energy - h, energy + h]), f)[1]
    slope = (k_pair[1] - k_pair[0]) / (2 * h)
    c_shell = f / (2 * slope)            # dE/dT with T = 2<K>/f
    assert abs(exact_capacity(k1, kinv, f) / c_shell - 1) < 1e-5
    print(f"f = {f}: Var K = {k2-k1**2:.4f}, C/f from Var K = "
          f"{estimate/f:.5f} k, rel. error = {errors[-1]:.2e}")
    print(f"  exact identity C_E/f = {exact_capacity(k1, kinv, f)/f:.5f} k,"
          f" from dE/dT = {c_shell/f:.5f} k")
assert abs(errors[2]) < 0.01
assert 3.4 < errors[1] / errors[2] < 4.6   # error falls as 1/f

# Canonical variance = mean shell variance + variance of shell means.
f = 120
center, width = f * (0.5 + mean_u), np.sqrt(f * c_site)
shells = np.linspace(center - 5*width, center + 7*width, 401)
weight, k1, k2, _ = shell_averages(shells, f)
weight = weight / weight.sum()
within = weight @ (k2 - k1**2)
between = weight @ (k1 - weight @ k1)**2
between_linear = f / (4 * c_site)
assert abs((within + between) / (f / 2) - 1) < 1e-5
assert abs(between / between_linear - 1) < 0.05
print(f"f = {f}: variance within shells = {within:.4f}, "
      f"between shells = {between:.4f}")
print(f"  sum = {within+between:.4f}, canonical f/2 = {f/2:.4f}, "
      f"linearized between = {between_linear:.4f}")

# --- Harmonic shell distribution by quadrature at several sizes ---
print("Harmonic crystal, shell integrals")
for f in (3, 12, 192):
    def moment(power):
        return quad(lambda x: x**power * (4*x*(1-x))**(f/2 - 1), 0, 1,
                    epsabs=1e-12, epsrel=1e-10, limit=200)[0]
    norm = moment(0)
    x1, x2, xinv = (moment(s) / norm for s in (1, 2, -1))
    estimate = fluctuation_capacity(x1, x2 - x1**2, f)
    assert abs(estimate / (f * (f + 1) / (f + 2)) - 1) < 1e-6
    assert abs(exact_capacity(x1, xinv, f) / f - 1) < 1e-5
    print(f"f = {f}: C/(f k) from Var K = {estimate/f:.5f}, "
          f"from exact identity = {exact_capacity(x1, xinv, f)/f:.5f}")

# --- Three-dimensional harmonic crystal in Hartree atomic units ---
side = 4
n_atoms = side**3
f = 3 * n_atoms
mass = 50000.0
edge_springs = (0.04, 0.05, 0.06)
diagonal_spring = 0.02


def force_constants(periodic):
    matrix = np.zeros((f, f))
    sites = list(itertools.product(range(side), repeat=3))
    index = {s: i for i, s in enumerate(sites)}
    for s in sites:
        i = 3 * index[s]
        for step in itertools.product((-1, 0, 1), repeat=3):
            length2 = sum(c * c for c in step)
            if length2 not in (1, 2):
                continue
            axis = int(np.argmax(np.abs(step)))
            spring = edge_springs[axis] if length2 == 1 else diagonal_spring
            block = spring * np.outer(step, step) / length2
            matrix[i:i+3, i:i+3] += block
            other = tuple(a + b for a, b in zip(s, step))
            if periodic:
                other = tuple(c % side for c in other)
            if other in index:           # otherwise a fixed wall atom
                j = 3 * index[other]
                matrix[i:i+3, j:j+3] -= block
    return matrix


periodic_values = np.linalg.eigvalsh(force_constants(True))
n_vibrations = int(np.sum(periodic_values > 1e-10))
assert n_vibrations == f - 3
stiffness = force_constants(False)
values, modes = np.linalg.eigh(stiffness)
assert values[0] > 0
omega = np.sqrt(values / mass)
gap = np.diff(omega).min()
assert gap / omega[-1] > 1e-8            # distinct frequencies

hartree = const.physical_constants["Hartree energy"][0]
k_au = const.k / hartree
temperature = 300.0
kT = k_au * temperature
total_energy = f * kT
print("Model crystal between fixed walls")
print(f"atoms N = {n_atoms}, f = {f}, mass = {mass:.0f} m_e")
print("edge springs = " + ", ".join(f"{s:.2f}" for s in edge_springs)
      + f"; diagonal = {diagonal_spring:.2f} E_h/a0^2")
print(f"periodic version: vibrational modes = {n_vibrations}")
print(f"lowest, highest frequency = {omega[0]:.3e}, {omega[-1]:.3e} a.u.")
print(f"smallest frequency gap / highest frequency = {gap/omega[-1]:.2e}")
print(f"T = {temperature:.0f} K, kT = {kT:.5e} E_h, "
      f"E = {total_energy:.5f} E_h")

# Uniform points on the energy sphere in scaled phase-space coordinates.
kinetic, mode_square_sums = [], []
for _ in range(50):
    point = rng.standard_normal((2000, 2, f))**2
    point *= total_energy / point.sum(axis=(1, 2), keepdims=True)
    kinetic.append(point[:, 0].sum(axis=1))
    mode_square_sums.append((point.sum(axis=1)**2).sum(axis=1))
kinetic = np.concatenate(kinetic)
time_variances = np.concatenate(mode_square_sums) / 8
var_shell = total_energy**2 / (4 * (f + 1))
c_sampled = fluctuation_capacity(kinetic.mean(), kinetic.var(), f)
c_exact = exact_capacity(kinetic.mean(), (1 / kinetic).mean(), f)
# Sampling error of a variance from 100000 points is about 0.5 percent.
assert abs(kinetic.var() / var_shell - 1) < 0.025
assert abs(c_sampled / (f * (f + 1) / (f + 2)) - 1) < 0.025
assert abs(c_exact / f - 1) < 0.025
assert abs(time_variances.mean() / var_shell - 1) < 0.005
scatter = time_variances.std() / time_variances.mean()
molar = const.k * const.N_A
print(f"shell samples = {kinetic.size}, <K> = {kinetic.mean():.6f} E_h")
print(f"Var K sampled = {kinetic.var():.4e}, "
      f"formula = {var_shell:.4e} E_h^2")
print(f"C/N from Var K = {c_sampled/n_atoms:.3f} k "
      f"= {c_sampled/n_atoms*molar:.2f} J/(mol K)")
print(f"C/N from exact identity = {c_exact/n_atoms:.3f} k")
print(f"classical limit 3k = {3*molar:.2f} J/(mol K)")
print(f"shell mean of time variance = {time_variances.mean():.4e} E_h^2")
print(f"relative scatter between trajectories = {scatter:.3f}")


def trajectory_kinetic(mode_energies, phases, n_times=20000):
    """Kinetic energy from Cartesian motion at random times."""
    times = rng.uniform(0, 1000 / gap, n_times)
    angle = np.outer(omega, times) + phases[:, None]
    amplitude = np.sqrt(2 * mode_energies / mass)[:, None]
    velocity = modes @ (-amplitude * np.sin(angle))
    position = modes @ (amplitude / omega[:, None] * np.cos(angle))
    k_t = 0.5 * mass * (velocity**2).sum(axis=0)
    u_t = 0.5 * (position * (stiffness @ position)).sum(axis=0)
    assert np.allclose(k_t + u_t, total_energy, rtol=1e-9)
    return k_t


random_energies = rng.exponential(size=f)
random_energies *= total_energy / random_energies.sum()
equal_energies = np.full(f, total_energy / f)
results = {}
for label, energies in (("random shell point", random_energies),
                        ("equal mode energies", equal_energies)):
    k_t = trajectory_kinetic(energies, rng.uniform(0, 2*np.pi, f))
    predicted = (energies**2).sum() / 8
    # About 1 percent statistical error from 20000 random times.
    assert abs(k_t.var() / predicted - 1) < 0.05
    assert abs(k_t.mean() / (total_energy / 2) - 1) < 0.005
    results[label] = fluctuation_capacity(k_t.mean(), k_t.var(), f)
    print(f"trajectory, {label}: Var K = {k_t.var():.4e}, "
          f"sum E_i^2/8 = {predicted:.4e} E_h^2")
    print(f"  apparent C/N = {results[label]/n_atoms:.3f} k")
assert abs(results["equal mode energies"] / (2 * f / 3) - 1) < 0.03
assert abs(results["random shell point"] / f - 1) < 5 * scatter

print("OK")
```

Printed output:

```
Anharmonic oscillators (reduced units, kT = 1)
canonical C per oscillator = 0.82806 k
f = 60: Var K = 11.6615, C/f from Var K = 0.81838 k, rel. error = -1.17e-02
  exact identity C_E/f = 0.82832 k, from dE/dT = 0.82832 k
f = 240: Var K = 47.3143, C/f from Var K = 0.82558 k, rel. error = -2.99e-03
  exact identity C_E/f = 0.82813 k, from dE/dT = 0.82813 k
f = 960: Var K = 189.9380, C/f from Var K = 0.82744 k, rel. error = -7.53e-04
  exact identity C_E/f = 0.82808 k, from dE/dT = 0.82808 k
f = 120: variance within shells = 23.7705, between shells = 36.2295
  sum = 60.0000, canonical f/2 = 60.0000, linearized between = 36.2292
Harmonic crystal, shell integrals
f = 3: C/(f k) from Var K = 0.80000, from exact identity = 1.00000
f = 12: C/(f k) from Var K = 0.92857, from exact identity = 1.00000
f = 192: C/(f k) from Var K = 0.99485, from exact identity = 1.00000
Model crystal between fixed walls
atoms N = 64, f = 192, mass = 50000 m_e
edge springs = 0.04, 0.05, 0.06; diagonal = 0.02 E_h/a0^2
periodic version: vibrational modes = 189
lowest, highest frequency = 9.124e-04, 2.646e-03 a.u.
smallest frequency gap / highest frequency = 1.69e-07
T = 300 K, kT = 9.50043e-04 E_h, E = 0.18241 E_h
shell samples = 100000, <K> = 0.091186 E_h
Var K sampled = 4.2990e-05, formula = 4.3099e-05 E_h^2
C/N from Var K = 2.978 k = 24.76 J/(mol K)
C/N from exact identity = 2.991 k
classical limit 3k = 24.94 J/(mol K)
shell mean of time variance = 4.3096e-05 E_h^2
relative scatter between trajectories = 0.071
trajectory, random shell point: Var K = 4.6047e-05, sum E_i^2/8 = 4.6403e-05 E_h^2
  apparent C/N = 3.206 k
trajectory, equal mode energies: Var K = 2.1437e-05, sum E_i^2/8 = 2.1662e-05 E_h^2
  apparent C/N = 1.993 k
OK
```
